# Exchange from pseudo-charge Poisson solutions and from a mixed product basis, part 1

(Sections cited here and not found follow in the second part.)

In a crystal described by augmented plane waves, an orbital is a short plane-wave sum between the atoms and a sum of radial functions times spherical harmonics inside non-overlapping spheres, where it varies on the scale of the core. The Fock exchange of Hartree-Fock, hybrid functionals and GW needs Coulomb integrals between products of two such orbitals. A product has no short Fourier series, so the integral cannot be summed in reciprocal space at low cost. The Massidda-Posternak-Baldereschi (MPB) route solves Poisson's equation for each product with Weinert's pseudo-charges. The product-basis route tabulates the Coulomb operator once for each momentum transfer.

## The quantity to be computed

Bloch states are normalised in the cell, \(\int_\Omega|\psi|^2d^3r=1\). In a crystal of \(N_k\) cells each of the four orbitals carries \(N_k^{-1/2}\) and the outer integral gives \(N_k\) equal cells, so the same-spin exchange is

\[ \Sigma_{nn'}(\mathbf k)=\frac1{N_k}\sum_{\mathbf q}S_{nn'},\qquad S_{nn'}=-\sum_m^{\rm occ}\int_\Omega\rho^*_{mn}\,V[\rho_{mn'}]\,d^3r,\qquad \rho_{mn}=\psi^*_{m,\mathbf k-\mathbf q}\psi_{n\mathbf k}. \]

The potential energy \(V\) obeys \(\nabla^2V=-e^2\rho/\varepsilon_0\). The pair density has Bloch vector \(\mathbf q\), so with \(\mathbf K=\mathbf q+\mathbf G\) the full Fourier series gives \(V(\mathbf K)=e^2\rho(\mathbf K)/(\varepsilon_0K^2)\). The input is \(\rho=\sum_{\mathbf G}\rho(\mathbf G)e^{i\mathbf K\cdot\mathbf r}\) in the interstitial region, with \(N_G\) terms, \(K\le2K_{\max}\) for an orbital cutoff \(K_{\max}\), and \(\rho(\boldsymbol\tau+\mathbf r)=\sum_{lm}\rho_{lm}(r)Y_{lm}(\hat{\mathbf r})\), \(l\le L\), in a sphere of radius \(R\) at \(\boldsymbol\tau\). With several atoms the sphere terms are summed over atoms. First \(\mathbf q\ne0\).

## The pseudo-charge solution

The Laplace expansion \(|\mathbf r-\mathbf s|^{-1}=\sum_{lm}\frac{4\pi}{2l+1}\frac{r_<^l}{r_>^{l+1}}Y_{lm}(\hat{\mathbf r})Y^*_{lm}(\hat{\mathbf s})\) has \(r_<=s\) for a point outside the sphere. The charge inside therefore acts outside through its moments \(q_{lm}=\int_0^Rr^{l+2}\rho_{lm}\,dr\) alone, and it may be replaced by any charge with the same moments. The replacement is the plane-wave series continued into the sphere plus a smooth correction.

The Rayleigh expansion \(e^{i\mathbf K\cdot(\boldsymbol\tau+\mathbf r)}=4\pi e^{i\mathbf K\cdot\boldsymbol\tau}\sum_{lm}i^lj_l(Kr)Y^*_{lm}(\hat{\mathbf K})Y_{lm}(\hat{\mathbf r})\) and the recurrence \(\frac{d}{dx}[x^{l+2}j_{l+1}]=x^{l+2}j_l\) give the moments of the continued series,

\[ q^{\rm PW}_{lm}=4\pi i^l\sum_{\mathbf G}\rho(\mathbf G)e^{i\mathbf K\cdot\boldsymbol\tau}Y^*_{lm}(\hat{\mathbf K})\,\frac{R^{l+2}j_{l+1}(KR)}{K}. \]

The correction must supply \(\Delta q_{lm}=q_{lm}-q^{\rm PW}_{lm}\). Its shape is \(a_{lm}t^l(1-t^2)^NY_{lm}\) with \(t=r/R\) and integer \(N\ge0\). Its transform needs \(I_{lN}(x)=\int_0^1t^{l+2}(1-t^2)^Nj_l(xt)\,dt\). The recurrence reads \(t^{l+2}j_l(xt)=x^{-1}\frac{d}{dt}[t^{l+2}j_{l+1}(xt)]\). For \(N\ge1\) integration by parts has no boundary term, and \(\frac{d}{dt}(1-t^2)^N=-2Nt(1-t^2)^{N-1}\), so \(I_{lN}=(2N/x)\,I_{l+1,N-1}\). After \(N\) steps the remaining integral is \(I_{l+N,0}=j_{l+N+1}(x)/x\), and

\[ I_{lN}(x)=2^NN!\,\frac{j_{l+N+1}(x)}{x^{N+1}} . \]

For \(x\to0\), \(j_n\to x^n/(2n+1)!!\) on both sides, and the coefficients of \(x^l\) give

\[ J_{lN}=\int_0^1t^{2l+2}(1-t^2)^Ndt=2^NN!\,\frac{(2l+1)!!}{(2l+2N+3)!!}. \]

The moment of the correction is \(a_{lm}R^{l+3}J_{lN}\), which fixes \(a_{lm}=\Delta q_{lm}/(R^{l+3}J_{lN})\). Its Fourier coefficient follows from the conjugate Rayleigh expansion as \((4\pi/\Omega)(-i)^lY_{lm}(\hat{\mathbf K})e^{-i\mathbf K\cdot\boldsymbol\tau}a_{lm}R^3I_{lN}(KR)\). The factor \(2^NN!\) cancels in \(I/J\):

\[ \tilde\rho(\mathbf K)=\rho(\mathbf G)+\frac{4\pi}\Omega\sum_{lm}(-i)^lY_{lm}(\hat{\mathbf K})e^{-i\mathbf K\cdot\boldsymbol\tau}\frac{\Delta q_{lm}}{R^l}F_{lN}(KR),\qquad F_{lN}(x)=\frac{(2l+2N+3)!!}{(2l+1)!!}\frac{j_{l+N+1}(x)}{x^{N+1}} . \]

This series is kept for \(K\le G'\), with \(N_{G'}\approx\Omega G'^3/6\pi^2\) terms (the volume \(4\pi G'^3/3\) divided by \((2\pi)^3/\Omega\)). Then \(\tilde V(\mathbf K)=e^2\tilde\rho(\mathbf K)/(\varepsilon_0K^2)\) is the true potential in the interstitial region and on the sphere surface, where the Rayleigh expansion gives \(V_{lm}(R)=4\pi i^l\sum\tilde V(\mathbf K)e^{i\mathbf K\cdot\boldsymbol\tau}j_l(KR)Y^*_{lm}(\hat{\mathbf K})\).

Inside, \(\tilde V\) belongs to the wrong charge and is discarded. The free-space potential of the true sphere charge is \(\frac{e^2}{4\pi\varepsilon_0}\frac{4\pi}{2l+1}\int_0^Rs^2\rho_{lm}\,r_<^l/r_>^{l+1}ds\). All other charge contributes a regular harmonic function \(\propto r^l\). At \(r=R\) the kernel is \(s^l/R^{l+1}\); subtracting \((r/R)^ls^l/R^{l+1}\) makes it vanish there, and \((r/R)^lV_{lm}(R)\) restores the boundary value:

\[ V_{lm}(r)=\frac{e^2}{\varepsilon_0(2l+1)}\int_0^Rs^2\rho_{lm}(s)\left[\frac{r_<^l}{r_>^{l+1}}-\frac{(rs)^l}{R^{2l+1}}\right]ds+\Big(\frac rR\Big)^lV_{lm}(R). \]

The last integral splits by region. With the step function \(\Theta(\mathbf r)\), equal to 1 in the interstitial region, the \(l=0\) case of the recurrence gives \(\Theta(\mathbf G)=\delta_{\mathbf G0}-(4\pi R^3/\Omega)e^{-i\mathbf G\cdot\boldsymbol\tau}j_1(GR)/(GR)\), and

\[ \int_\Omega\rho_1^*V=\sum_{lm}\int_0^Rr^2\rho^*_{1,lm}V_{lm}\,dr+\Omega\sum_{\mathbf G}\rho_1^*(\mathbf G)W(\mathbf G),\qquad W(\mathbf G)=\sum_{\mathbf G'}\Theta(\mathbf G-\mathbf G')\tilde V(\mathbf q+\mathbf G'). \]

The convolution takes two FFTs and one multiplication on \(N_F\) points. It adds no error when the grid holds every difference \(\mathbf G-\mathbf G'\) at its own index.

## Truncation errors

Apart from the radial quadrature there are two truncations, \(G'\) and \(L\).

The cutoff drops the terms \(e^2\tilde\rho(\mathbf K)/\varepsilon_0K^2\) with \(K>G'\), whose size is set by \(F_{lN}(x)\) at \(x=G'R\). For \(x\) well above the order, \(j_{l+N+1}\) oscillates within an envelope close to \(1/x\), so \(|F|\) has the envelope \((2l+2N+3)!!/[(2l+1)!!\,x^{N+2}]\). Raising \(N\) by one multiplies this by \((2l+2N+5)/x\), a gain while \(2(l+N)+5<x\). The best exponent in this estimate lies near \(l+N=x/2\), and the rule used below is \(N=\max(\lfloor G'R/2\rfloor-l,\,0)\). For \(l=0\), \(x=2N\), Stirling's form \((2n-1)!!\approx\sqrt2(2n/e)^n\) with \(n=N+2\) gives the envelope \(\sqrt2e^{-N-2}(1+2/N)^{N+2}\to\sqrt2e^{-G'R/2}\). This is the amplitude at the cutoff; the error in \(S\) is an oscillating lattice sum over such terms and follows it up to factors not derived here.

Both limits fail. For \(N=0\), a uniform ball, \(F_{00}\) falls as \(x^{-2}\). For \(N\) so large that \(\nu=l+N+1>x\), the series \(j_\nu=\frac{x^\nu}{(2\nu+1)!!}[1-\frac{x^2}{4\nu+6}+\dots]\) shows that \(F\) starts out as \(\frac{x^l}{(2l+1)!!}e^{-x^2/(4\nu+6)}\): the correction is a narrow, nearly Gaussian charge whose transform widens as \(\sqrt\nu\).

Truncation at \(L\) has two effects. For \(l>L\) the continued plane waves stay in the sphere as the source, so the source error is the neglected \(\Delta q_{lm}\) and not \(q_{lm}\). The sphere integral also loses its terms \(l>L\), each a product of a small density component and a small potential component.

## The case \(\mathbf q=0\)

For \(m=n'\) the pair density has charge \(Q=\int_\Omega\rho=1\) and the \(\mathbf K=0\) term diverges. Its integration over \(\mathbf q\) is a separate problem; here the term is omitted. Omitting it means using \(\rho'=\rho-Q/\Omega\) in both factors. This requires \(\rho(\mathbf 0)\to\rho(\mathbf 0)-Q/\Omega\) and \(\rho_{00}\to\rho_{00}-\sqrt{4\pi}Q/\Omega\), since \(1=\sqrt{4\pi}Y_{00}\).

Two errors arise otherwise. First, setting \(\tilde V(\mathbf 0)=0\) makes the mean of \(\tilde V\) vanish and leaves that of \(V\) finite. The difference \(\Delta V=V-\tilde V\) vanishes with its gradient outside the sphere. Since \(\nabla^2(r^2/6)=1\), Green's second identity has no surface term and the cell mean is

\[ \bar V=\frac1\Omega\int\Delta V\,\nabla^2\frac{r^2}6=\frac1\Omega\int\frac{r^2}6\nabla^2\Delta V=-\frac{e^2}{6\varepsilon_0\Omega}\int_{r<R}r^2(\rho'-\tilde\rho')\,d^3r . \]

The correction charge enters with \(\sqrt{4\pi}\Delta q_{00}R^2J_{1N}/J_{0N}\), where \(J_{1N}/J_{0N}=3/(2N+5)\). A constant drops out against a neutral left factor and adds \(Q^*\bar V\) against a charged one. Second, the algorithm is linear, so an unsubtracted source adds its response to the uniform density \(Q/\Omega\). That density has \(\Delta q=0\) and its single Fourier term is dropped, so the boundary value is zero, while the sphere integral still sees it and returns the solution of \(\nabla^2V_u=-e^2Q/\varepsilon_0\Omega\) with \(V_u(R)=0\), namely \(V_u=e^2Q(R^2-r^2)/(6\varepsilon_0\Omega)\).

## The product basis

Every step above is linear in \((\rho_{lm},\rho(\mathbf G))\) and depends on \(\mathbf q\) but not on \(\mathbf k,m,n\). If \(\rho_{mn}=\sum_Ic^{mn}_IM_I\), then

\[ S_{nn'}=-\sum_m\sum_{IJ}c^{mn*}_Iv_{IJ}(\mathbf q)c^{mn'}_J,\qquad v_{IJ}=\int_\Omega M_I^*V[M_J]. \]

The sphere functions are \(M_{jl}(r)Y_{lm}\), \(l\le L_P\), zero outside. The \(n_l\) radial functions come from normalised products of orbital radial functions allowed by the triangle and parity rules; their overlap matrix is diagonalised, and the combinations with eigenvalues above a threshold are kept and normalised, so that they are orthonormal with weight \(r^2\). Then \(c_{jlm}=\int r^2M_{jl}\rho_{lm}dr\). The interstitial functions \(\Theta e^{i\mathbf K\cdot\mathbf r}/\sqrt\Omega\), \(K\le G_P\), have the overlap \(O_{\mathbf G\mathbf G'}=\Theta(\mathbf G-\mathbf G')\). Least squares gives \(c=O_{PP}^{-1}O_{P,\rm all}\sqrt\Omega\rho\), one fixed \(N_{G_P}\times N_G\) matrix.

The expansion is an orthogonal projection \(P\). With \(\delta_i=(1-P)\rho_i\), the product-basis integral minus the true one is

\[ -\langle\delta_1|V[\rho_2]\rangle-\langle V[\rho_1]|\delta_2\rangle+\langle\delta_1|V[\delta_2]\rangle . \]

Because \(1-P\) is a projector, \(\langle\delta_1|V\rangle=\langle\delta_1|(1-P)V\rangle\). The terms linear in \(\delta\) are products of the residual of the density and the residual of the potential, and they have no fixed sign.

The matrix can be made sparse. For each \(l\) let \(\mu_j=\int r^{l+2}M_{jl}dr\). An orthogonal rotation whose first column is \(\mu/|\mu|\) leaves \(n_l-1\) functions with zero moment. Such a function has \(\Delta q=0\) and no plane-wave part, so its potential vanishes outside its sphere and inside has the same \(lm\). The real symmetric block among the moment-free functions of one \(l\) is diagonalised. Each moment-free column then holds two entries, the diagonal and the coupling to the moment-carrying function of its own \(lm\); Hermiticity adds the mirror entry. With \(N_m=N_{\rm at}(L_P+1)^2+N_{G_P}\) functions that act at a distance and \(N_{\rm free}\) that do not,

\[ {\rm nnz}=N_m^2+3N_{\rm free}, \]

against \(N_P^2=(N_m+N_{\rm free})^2\) for the dense matrix. Building \(v\) takes at most \(N_m\) full Poisson solutions per \(\mathbf q\); a column with a single \(lm\) or with no sphere density needs only part of the steps.

Both routes to the exchange integrals are now in place: the pseudo-charge solution of Poisson's equation with its truncation errors and the case \(\mathbf q=0\), and the product basis with its sparse Coulomb matrix. What remains is to count their operations and to test accuracy and cost on a model crystal.
